# Do the SGS maps give the strictly correlated energy of a spherical density?

**Question**

I have a spherically symmetric density $n(r)$ of $N$ electrons, with $N_e(r)$ electrons inside radius $r$, and I want its strictly correlated electron (SCE) energy. The Seidl–Gori-Giorgi–Savin (SGS) prescription puts one electron at radius $r$ and the others at

$$f_{2k}(r)=N_e^{-1}\big(|2k-N_e(r)|\big),\qquad f_{2k+1}(r)=N_e^{-1}\big(N-|N-2k-N_e(r)|\big).$$

Why may the three-dimensional problem be replaced by one for the radii? How can these maps reproduce the density, when for $N=3$ the map $f_2$ never reaches the outermost third of the charge? And is the resulting energy the minimum, for example for three electrons in a thin spherical shell?

**Answer**

The reduction to radii is an identity, and the maps reproduce the density when taken together. Their energy is therefore an upper bound on $V_{\rm SCE}$. It equals $V_{\rm SCE}$ for $N=2$, while for every $N\ge3$ there are densities for which it is strictly larger. A sufficiently thin shell with three electrons, their charge spread uniformly in radius, is one of them, as the derivation below shows.

## 1. Premises

I use Hartree atomic units. The electrons are points in three dimensions with the repulsion

$$V_{ee}(\mathbf r_1,\dots,\mathbf r_N)=\sum_{i<j}\frac1{|\mathbf r_i-\mathbf r_j|}.$$

A *plan* is a probability distribution of the $N$ positions, and $\langle\cdots\rangle$ is the average over it. A plan is *admissible* if it has the density $n$, meaning that for every bounded measurable function $\chi$

$$\sum_{i=1}^N\langle\chi(\mathbf r_i)\rangle=\int n(\mathbf r)\,\chi(\mathbf r)\,d^3r. \tag{1}$$

The SCE energy is defined as

$$V_{\rm SCE}[n]=\inf_{\text{admissible plans}}\langle V_{ee}\rangle. \tag{2}$$

Relabelling the electrons by a uniformly random permutation changes neither side of (1), and it leaves $\langle V_{ee}\rangle$ unchanged. After this relabelling the plan is symmetric and each electron has the marginal distribution $n/N$. The infimum is thus the same whether we impose (1) or demand a symmetric plan with $N$ equal marginals.

The density is nonnegative, integrable and spherical, and it holds an integer number $N\ge2$ of electrons. Its cumulative electron number

$$N_e(r)=\int_0^r4\pi\rho^2n(\rho)\,d\rho$$

is continuous and nondecreasing. For $0<q<N$, let $N_e^{-1}(q)$ be the smallest radius with $N_e(r)\ge q$. Then

$$N_e^{-1}(q)\le\rho\quad\Longleftrightarrow\quad q\le N_e(\rho). \tag{3}$$

By (3), if $q$ is uniform on $(0,N)$, the radius $N_e^{-1}(q)$ has the probability density $4\pi r^2n(r)/N$. *Shell $j$* is the region $j-1<N_e(r)<j$, which holds one electron on average.

## 2. Reduction to the radii

Write $\mathbf r_i=r_i\mathbf e_i$ with unit vectors $\mathbf e_i$, and define the radial cost

$$V(r_1,\dots,r_N)=\min_{\mathbf e_1,\dots,\mathbf e_N}V_{ee}(r_1\mathbf e_1,\dots,r_N\mathbf e_N). \tag{4}$$

The minimum is attained because $V_{ee}$ is lower semicontinuous and the directions range over a compact set. The function $V$ is symmetric in its arguments. Call a distribution of the $N$ radii an *admissible radial plan* if

$$\sum_{i=1}^N\langle\chi(r_i)\rangle=\int_0^\infty4\pi r^2n(r)\,\chi(r)\,dr \tag{5}$$

for every bounded measurable $\chi$. The claim is

$$V_{\rm SCE}[n]=\inf_{\text{admissible radial plans}}\langle V(r_1,\dots,r_N)\rangle. \tag{6}$$

**The left side is at least the right side.** Take any admissible plan and keep its radii. Choosing a spherical $\chi$ in (1) gives (5), so the radii form an admissible radial plan. By (4), $V_{ee}\ge V$ in each configuration, and hence $\langle V_{ee}\rangle\ge\langle V\rangle$.

**The left side is at most the right side.** Take any admissible radial plan and build a three-dimensional plan in three steps:

1. Draw the radii from the radial plan.
2. Give the electrons directions that attain the minimum (4). The measurable selection theorem, which applies to a lower semicontinuous function minimised over a compact set, lets us choose them measurably in the radii.
3. Rotate the whole configuration rigidly by a rotation drawn from the uniform (Haar) distribution.

The rotation preserves all distances, so the new plan has $\langle V_{ee}\rangle=\langle V\rangle$. It also spreads each electron uniformly over its own sphere. The resulting density is therefore spherical, and by (5) it has the same radial distribution as $n$. Since $n$ is spherical too, the two densities coincide.

The two inequalities prove (6). What remains is a transport problem for $N$ radii with the cost $V$.

## 3. The SGS maps

In the variable $q=N_e(r)$ the maps read $f_j=N_e^{-1}(g_j)$, with

$$g_{2k}(q)=|2k-q|,\qquad g_{2k+1}(q)=N-|N-2k-q|, \tag{7}$$

where the index $j$ runs from $1$ to $N$. In particular $g_1(q)=q$. The SGS radial plan draws $q$ uniformly from $(0,N)$ and places the electrons at the radii $f_1,\dots,f_N$. Integer values of $q$ have probability zero and are left out.

### One electron per shell

Let $t\in(0,1)$ be the distance from $q$ to the nearest even integer. The numbers $2m\pm q$, with integer $m$, are the same as the numbers $2m\pm t$. Each interval $(j-1,j)$ contains precisely one of them, namely

$$q_j(t)=\begin{cases}j-1+t,& j\text{ odd},\\ j-t,& j\text{ even}.\end{cases} \tag{8}$$

Resolving the absolute values in (7) gives four cases:

| Index | Condition | Value of $g$ |
|---|---|---|
| $2k$ | $2k<q$ | $q-2k$, with $k\ge1$ |
| $2k+1$ | $2k+q<N$ | $q+2k$, with $k\ge0$ |
| $2k$ | $2k>q$ | $2k-q$, with $2k\le N$ |
| $2k+1$ | $2k+q>N$ | $2(N-k)-q$, with $2(N-k)>N$ |

Each value lies in $(0,N)$ and has the form $2m\pm q$. The values in the first two rows differ from one another because their even offsets differ, and the same holds for the last two rows. A value from the first pair of rows cannot equal one from the second pair, since $q$ would then be an integer.

So the $g_j(q)$ are $N$ distinct members of the set (8), which has $N$ members. They are a permutation of $q_1(t),\dots,q_N(t)$, and **each shell contains one electron**.

### The marginals

The map $q\mapsto t$ sends each unit interval onto $(0,1)$ with slope $\pm1$, so $t$ is uniform on $(0,1)$. As $t$ runs over this interval, $q_j(t)$ sweeps shell $j$ at unit speed. Therefore

$$\sum_{j=1}^N\langle\chi(g_j)\rangle=\sum_{j=1}^N\int_0^1\chi\big(q_j(t)\big)\,dt=\int_0^N\chi(q)\,dq. \tag{9}$$

By (3), this is condition (5) written in the variable $q$.

This settles the point about $f_2$. For $N=3$ the function $g_2=|2-q|$ covers the first shell twice and misses the third, while $g_3=3-|1-q|$ covers the third shell twice and misses the first. Condition (5) concerns the sum over the electrons, and random relabelling then gives each electron the marginal $n/N$.

### The upper bound

The SGS plan is one of the competitors in (6), and $V$ is symmetric, so

$$V_{\rm SCE}[n]\le V_{\rm SGS}[n]=\int_0^1V\Big(N_e^{-1}\big(q_1(t)\big),\dots,N_e^{-1}\big(q_N(t)\big)\Big)\,dt. \tag{10}$$

## 4. Equality for two electrons

By the triangle inequality $|\mathbf r_1-\mathbf r_2|\le r_1+r_2$, with equality for opposite directions. The radial cost is therefore

$$V(r_1,r_2)=\frac1{r_1+r_2}=\int_{r_1}^\infty d\rho\int_{r_2}^\infty d\sigma\,\frac2{(\rho+\sigma)^3}.$$

The integrand is positive, so Tonelli's theorem lets us take the average under the integrals:

$$\langle V\rangle=\int_0^\infty d\rho\int_0^\infty d\sigma\,\frac{2\,\mathrm{Prob}(r_1\le\rho,\ r_2\le\sigma)}{(\rho+\sigma)^3}. \tag{11}$$

We may take the plan to be symmetric. The two events in (11) then have the probabilities $N_e(\rho)/2$ and $N_e(\sigma)/2$. The probability that two events both occur is nonnegative and is at least the sum of their probabilities minus one, so

$$\mathrm{Prob}(r_1\le\rho,\ r_2\le\sigma)\ge\tfrac12\max\big[0,\ N_e(\rho)+N_e(\sigma)-2\big]. \tag{12}$$

In the SGS plan, $r_1=N_e^{-1}(q)$ and $r_2=N_e^{-1}(2-q)$, with $q$ uniform on $(0,2)$. By (3), both events occur when $2-N_e(\sigma)\le q\le N_e(\rho)$. The probability of this is the right side of (12).

The SGS plan thus minimises the integrand of (11) at every point $(\rho,\sigma)$. For every spherical two-electron density,

$$V_{\rm SCE}=V_{\rm SGS}=\int_0^1\frac{dt}{N_e^{-1}(t)+N_e^{-1}(2-t)}. \tag{13}$$

## 5. Three electrons in a thin shell

Take the model density

$$n(r)=\frac{3}{4\pi r^2\Delta}\quad\text{for }|r-R|<\frac\Delta2,\qquad n(r)=0\quad\text{elsewhere}, \tag{14}$$

with mean radius $R$, thickness $\Delta$ and small ratio $\varepsilon=\Delta/R$. Its $N_e$ is linear in $r$ across the layer, so

$$r=R(1+u),\qquad u=\varepsilon\Big(\frac q3-\frac12\Big). \tag{15}$$

To compare plans we need the cost (4) through second order in $\varepsilon$. I obtain it by enclosing the angular minimum between two explicit bounds.

### Two bounds on the angular minimum

Let $(i,j,k)$ be a cyclic permutation of $(1,2,3)$. Pick any trial configuration of three distinct points with the prescribed radii, and let $d_k=|\mathbf r_i-\mathbf r_j|$. Define

$$U=\sum_k\frac1{d_k},\qquad\mathbf M=\sum_kd_k^3\,\mathbf r_k,\qquad B=\frac{|\mathbf M|^2}{2(d_1d_2d_3)^3}. \tag{16}$$

Now let $\mathbf r_k'$ be any other configuration with the same radii, with distances $d_k'$. The convex function $y^{-1/2}$ lies above its tangent at $y=d_k^2$, which gives

$$\frac1{d_k'}\ge\frac1{d_k}-\frac{d_k'^2-d_k^2}{2d_k^3}=\frac1{d_k}+\frac{\mathbf r_i'\cdot\mathbf r_j'-\mathbf r_i\cdot\mathbf r_j}{d_k^3}.$$

Put $\mathbf M'=\sum_kd_k^3\,\mathbf r_k'$, with the same weights as in $\mathbf M$. The diagonal terms cancel in $|\mathbf M'|^2-|\mathbf M|^2$ because the radii agree, and the cross terms give

$$\sum_k\frac{\mathbf r_i'\cdot\mathbf r_j'-\mathbf r_i\cdot\mathbf r_j}{d_k^3}=\frac{|\mathbf M'|^2-|\mathbf M|^2}{2(d_1d_2d_3)^3}\ge-B.$$

Every configuration with these radii therefore has an energy of at least $U-B$. The trial configuration itself has the energy $U$, so

$$U-B\le V(r_1,r_2,r_3)\le U. \tag{17}$$

### The trial configuration

Measure lengths in units of $R$ until equation (21), so that $r_k=1+u_k$ with $|u_k|\le\varepsilon/2$. Put the electrons in a plane through the centre. Let electrons $i$ and $j$ subtend the angle $\theta_k=2\pi/3+\varphi_k$, where the $\varphi_k$ are of order $\varepsilon$ and sum to zero.

With $s_k=(u_i+u_j)/2$ and $\delta_k=(u_i-u_j)/2$, the law of cosines becomes

$$d_k^2=4(1+s_k)^2\sin^2\frac{\theta_k}2+4\delta_k^2\cos^2\frac{\theta_k}2.$$

Taylor expansion gives

$$\frac1{d_k}=\frac1{\sqrt3}\Big(1-s_k+s_k^2-\frac{\delta_k^2}6\Big)-\frac{(1-s_k)\varphi_k}6+\frac{5\varphi_k^2}{24\sqrt3}+O(\varepsilon^3). \tag{18}$$

Introduce the mean $\bar u=(u_1+u_2+u_3)/3$, the deviations $w_k=u_k-\bar u$, and $W=\sum_kw_k^2$. Then $s_k=\bar u-w_k/2$, and

$$\sum_ks_k=3\bar u,\qquad\sum_ks_k^2=3\bar u^2+\frac W4,\qquad\sum_k\delta_k^2=\frac{3W}4.$$

Summing (18) with $\sum_k\varphi_k=0$ yields

$$U=\sqrt3\,(1-\bar u+\bar u^2)+\frac W{8\sqrt3}+\sum_k\Big(\frac{5\varphi_k^2}{24\sqrt3}-\frac{w_k\varphi_k}{12}\Big)+O(\varepsilon^3).$$

Each term of the last sum is smallest at

$$\varphi_k=\frac{\sqrt3}5\,w_k. \tag{19}$$

These values sum to zero, as required, and I adopt them as the trial angles. The last sum then equals $-\sqrt3\,W/120$, so

$$U=\sqrt3\,\Big(1-\bar u+\bar u^2+\frac W{30}\Big)+O(\varepsilon^3). \tag{20}$$

### The two bounds agree through third order

With the angles (19), the linear part of (18) gives $d_k=\sqrt3\,(1+\bar u-2w_k/5)+O(\varepsilon^2)$. It follows that

$$r_kd_k^3=3\sqrt3\,\Big(1+4\bar u-\frac{w_k}5\Big)+O(\varepsilon^2),\qquad\sin\theta_k=\frac{\sqrt3}2\Big(1-\frac{w_k}5\Big)+O(\varepsilon^2).$$

Comparing the two expressions,

$$\mathbf M=6(1+4\bar u)\sum_k\sin\theta_k\,\mathbf e_k+O(\varepsilon^2).$$

The remaining sum vanishes. Taking $\mathbf e_1,\mathbf e_2,\mathbf e_3$ at the polar angles $0,\theta_3,-\theta_2$, its two components are $\sin\theta_1+\sin(\theta_2+\theta_3)$ and $\sin\theta_2\sin\theta_3-\sin\theta_3\sin\theta_2$. The first is zero because the angles sum to $2\pi$, and the second is zero identically.

Hence $\mathbf M=O(\varepsilon^2)$ and $B=O(\varepsilon^4)$. By (17), the expansion (20) holds for the global angular minimum $V$ as well.

Define $S=\sum_ku_k$ and $Q=\sum_ku_k^2$, so that $\bar u=S/3$ and $W=Q-S^2/3$. Restoring $R$,

$$V=\frac{\sqrt3}R\Big[1-\frac S3+\frac Q{30}+\frac{S^2}{10}+O(\varepsilon^3)\Big]. \tag{21}$$

Both $U$ and $B$ are smooth near $u_1=u_2=u_3=0$. For small $\varepsilon$ the remainder is therefore bounded by one constant times $\varepsilon^3$ for all radii in the layer, and this bound survives averaging over any plan.

### What the plan can change

$S$ and $Q$ are sums of one-electron terms, so (5) fixes their averages:

$$\langle S\rangle=\varepsilon\int_0^3\Big(\frac q3-\frac12\Big)dq=0,\qquad\langle Q\rangle=\varepsilon^2\int_0^3\Big(\frac q3-\frac12\Big)^2dq=\frac{\varepsilon^2}4.$$

Every admissible radial plan thus has

$$\langle V\rangle=\frac{\sqrt3}R\Big[1+\frac{\varepsilon^2}{120}+\frac{\langle S^2\rangle}{10}+O(\varepsilon^3)\Big]. \tag{22}$$

At second order, the task is to make the sum of the three radii fluctuate as little as possible.

**The SGS plan.** By (8), the electrons sit at $q=t,\ 2-t,\ 2+t$. Two of them move outward as $t$ grows and one moves inward, all at the same speed. Equation (15) gives $S=\varepsilon(2t-1)/6$, so $\langle S^2\rangle=\varepsilon^2/108$ and

$$V_{\rm SGS}=\frac{\sqrt3}R\Big[1+\frac{\varepsilon^2}{108}+O(\varepsilon^3)\Big]. \tag{23}$$

**A plan with a constant sum.** Let the outer electron move inward at twice the speed with which the other two move outward. With $t$ uniform on $(0,1)$, take

$$(q_1,q_2,q_3)=\begin{cases}\big(t,\ t+\tfrac32,\ 3-2t\big),&0<t<\tfrac12,\\ \big(t,\ t+\tfrac12,\ 4-2t\big),&\tfrac12<t<1.\end{cases} \tag{24}$$

Here $q_1$ sweeps $(0,1)$ once, and $q_2$ sweeps the two halves of $(1,2)$ once each. The coordinate $q_3$ sweeps $(2,3)$ twice at double speed. Each is therefore uniform in its shell, and the plan is admissible.

On both branches $q_1+q_2+q_3=9/2$, so $S=0$. Since no plan can make $\langle S^2\rangle$ negative, the plan (24) attains the minimum of (22) through second order:

$$V_{\rm SCE}=\frac{\sqrt3}R\Big[1+\frac{\varepsilon^2}{120}+O(\varepsilon^3)\Big]. \tag{25}$$

Subtracting (25) from (23),

$$\boxed{V_{\rm SGS}-V_{\rm SCE}=\frac{\sqrt3}R\Big[\frac{\varepsilon^2}{1080}+O(\varepsilon^3)\Big]} \tag{26}$$

This is strictly positive for all sufficiently small $\varepsilon>0$. The plan (24) also keeps one electron per shell, so the gain comes from a different pairing of the radii across the same three shells.

## 6. More than three electrons

Fix a layer (14) for which the plan (24) lies below $V_{\rm SGS}$ by some amount $G>0$. Add $N-3$ electrons with any spherical density supported at $r\ge L$, where $L\ge2R+\Delta$. The first three shells are unchanged, and so are their SGS coordinates (8).

Dropping the positive terms that involve the outer electrons gives $V(r_1,\dots,r_N)\ge V(r_1,r_2,r_3)$. For a bound in the other direction, arrange the inner three optimally and put the outer ones along fixed, distinct directions. An inner and an outer electron are then at least $L/2$ apart. Two outer electrons separated by the angle $\theta$ are at least $2L\sin(\theta/2)$ apart. Hence

$$V(r_1,r_2,r_3)\le V(r_1,\dots,r_N)\le V(r_1,r_2,r_3)+\frac CL,$$

with a constant $C$ independent of $L$ and of the radii.

Now use (24) for the inner three electrons and (8) for the others. This plan is admissible, and its energy lies below the $N$-electron $V_{\rm SGS}$ by at least $G-C/L$. That is positive for large $L$, so **for every $N\ge3$ there is a spherical density with $V_{\rm SGS}>V_{\rm SCE}$**.

## 7. Numerical illustration

Take the model density (14) with $R$ = 2 bohr and $\Delta$ = 0.2 bohr, so that $\varepsilon$ = 0.10. Its zero-thickness energy is $\sqrt3/R$ = 0.866025 hartree.

The bounds (17) hold at any thickness. I evaluate $U$ and $B$ from (16) with the angles (19) and the unexpanded distances, and integrate over $t$ for each plan. The table gives $\langle V\rangle-\sqrt3/R$ in hartree.

| Plan | Lower bound, from $\langle U-B\rangle$ | Upper bound, from $\langle U\rangle$ | Second order, from (22) |
|---|---|---|---|
| SGS, equation (8) | 8.011 × 10⁻⁵ | 8.021 × 10⁻⁵ | 8.019 × 10⁻⁵ |
| Constant sum, equation (24) | 7.209 × 10⁻⁵ | 7.223 × 10⁻⁵ | 7.217 × 10⁻⁵ |

The lower bound for the SGS plan exceeds the upper bound for the constant-sum plan. The difference between their energies lies between 7.88 × 10⁻⁶ and 8.12 × 10⁻⁶ hartree, and both ends are within 5 percent of the leading term of (26), which is 8.02 × 10⁻⁶ hartree.

Since $V_{\rm SCE}$ cannot exceed the energy of the plan (24), the SGS maps overestimate the strictly correlated energy of this three-electron shell by at least 7.88 × 10⁻⁶ hartree.